# Equal Capture and Emission Times: Where the Trap Level Sits

**Q:** I record the drain current of a transistor with one active oxide trap. The current switches between two values as the trap captures and emits an electron. I tune the gate voltage until the mean capture time equals the mean emission time, and I conclude that the trap level is at the Fermi level. The trap is then filled half the time, and the Fermi function is one half at the Fermi energy. What could be wrong with that?

**A:** The first half of the argument is right. Let $\tau_c$ be the mean time the trap stays empty before capture, and $\tau_e$ the mean time it stays filled before emission. A long record with $N$ cycles contains an empty time $N\tau_c$ and a filled time $N\tau_e$, so the filled fraction is

$$P_1=\frac{\tau_e}{\tau_c+\tau_e},\qquad P_0=1-P_1=\frac{\tau_c}{\tau_c+\tau_e},\qquad \frac{\tau_c}{\tau_e}=\frac{P_0}{P_1}.$$

Equal times do mean half filling. The doubtful step is the Fermi function. It gives the occupation of one spin orbital whose energy does not depend on what else is occupied. Is your trap such an orbital?

**Q:** It holds one electron, spin up or spin down. A second electron is kept out by Coulomb repulsion.

**A:** Then the two spin orbitals are not independent: filling one blocks the other. We have to count states of the whole trap. Let $E_T$ be the energy needed to add one electron in one chosen spin state, with the lattice relaxed and the electrostatic response included. Put the empty trap at energy zero. In equilibrium with a reservoir of Fermi level $E_F$, a state with energy $E$ and $n$ electrons has weight $\exp[-(E-nE_F)/kT]$. Leaving vibrations aside for the moment, the weights are

- empty: $1$;
- spin up: $e^{-(E_T-E_F)/kT}$;
- spin down: $e^{-(E_T-E_F)/kT}$;
- two electrons with repulsion $U$: $e^{-(2E_T+U-2E_F)/kT}$.

Here $U$ is the net repulsion, after the lattice has relaxed around both electrons. It can be much smaller than the bare Coulomb repulsion: if both electrons displace the same vibrational mode linearly, it is lower by twice the relaxation energy of one electron. We assume that the net value stays large and positive. For $U=1$ eV, $kT=25.85$ meV and $E_T$ near $E_F$, the last exponent is about $-39$, so that state can be dropped. Adding the two filled states gives

$$\frac{P_1}{P_0}=2\,e^{-(E_T-E_F)/kT},\qquad \frac{\tau_c}{\tau_e}=\frac12\,e^{(E_T-E_F)/kT}.$$

Now set the times equal.

**Q:** The exponential must be 2, so

$$E_T-E_F=kT\ln 2 .$$

At 300 K that is $25.852\times0.6931=17.9$ meV. The trap lies above the Fermi level. But my Fermi function gave one half at $E_F$. Where did it go?

**A:** Take $U=0$ and $E_T=E_F$. All four weights are then 1. Each spin orbital is filled with probability one half, as you said, but the trap as a whole is empty with probability 1/4, singly filled with 1/2 and doubly filled with 1/4. Repulsion removes the fourth state. The remaining three are equally likely at $E_T=E_F$, so the trap is filled with probability 2/3. To bring this down to 1/2, the filled states must cost some energy. The cost $kT\ln2$ balances the entropy $k\ln2$ of the free spin.

**Q:** That is statistics. My times come from kinetics: tunnelling through oxide, lattice relaxation, the channel density of states. Why should none of that move the crossing?

**A:** Let us calculate the rates. Electrons tunnel between channel states of energy $E_k$ and the trap with conserved spin. The tunnelling amplitude $t_k$ is the same for both spins and is taken to be independent of the lattice coordinates. For one spin direction, define

$$\Gamma(E)=\frac{2\pi}{\hbar}\sum_k|t_k|^2\,\delta(E-E_k).$$

This contains both the barrier and the density of states. Let $\varepsilon_{0n}$ and $\varepsilon_{1m}$ be the vibrational energies of the empty and filled trap, each measured from its own ground level; zero-point energies belong to $E_T$. Before capture the energy is $E+\varepsilon_{0n}$, with the electron in the channel. Afterwards it is $E_T+\varepsilon_{1m}$. Energy conservation fixes

$$E_{mn}=E_T+\varepsilon_{1m}-\varepsilon_{0n}.$$

Emission from $m$ to $n$ involves the same electron energy and the same squared vibrational overlap $F_{mn}$. Assume that the vibrations reach equilibrium between switching events. Their probabilities are

$$p_{0n}=\frac{e^{-\varepsilon_{0n}/kT}}{Z_0},\qquad p_{1m}=\frac{e^{-\varepsilon_{1m}/kT}}{Z_1},$$

where $Z_0$ and $Z_1$ are the sums of the respective exponentials. How many spin channels are open in each direction?

**Q:** An empty trap can take an electron of either spin, so capture gets a factor 2. A filled trap holds one electron, and that electron must find an empty channel state of its own spin, so emission gets a factor 1.

**A:** Yes. With the Fermi function $f$ of the channel,

$$\frac1{\tau_c}=2\sum_{mn}p_{0n}F_{mn}\Gamma(E_{mn})f(E_{mn}),$$

$$\frac1{\tau_e}=\sum_{mn}p_{1m}F_{mn}\Gamma(E_{mn})[1-f(E_{mn})].$$

From $f=1/(e^{(E-E_F)/kT}+1)$ follows $f=(1-f)\,e^{-(E-E_F)/kT}$. Insert this and $E_{mn}$ into one term of the capture sum:

$$p_{0n}f=\frac{1-f}{Z_0}\,e^{-\varepsilon_{0n}/kT}\,e^{-(E_T+\varepsilon_{1m}-\varepsilon_{0n}-E_F)/kT}.$$

The energy $\varepsilon_{0n}$ cancels. What remains contains $e^{-\varepsilon_{1m}/kT}=Z_1p_{1m}$, so

$$p_{0n}f=(1-f)\,p_{1m}\,\frac{Z_1}{Z_0}\,e^{-(E_T-E_F)/kT}.$$

The factor after $p_{1m}$ is the same for every pair $m,n$ and comes out of the sum. The remaining sum is $1/\tau_e$:

$$\frac1{\tau_c}=2\,\frac{Z_1}{Z_0}\,e^{-(E_T-E_F)/kT}\,\frac1{\tau_e}.$$

Tunnelling, density of states and relaxation energy affect both times, but cancel in their ratio. The full Fermi function was used, so a degenerate channel is covered. Equal times now give

$$E_T-E_F=kT\ln 2+kT\ln\frac{Z_1}{Z_0},$$

which reduces to the earlier result when the vibrations have the same frequencies in both charge states. A numerical evaluation of the two sums, with 50 meV phonons, a relaxation energy of 1 eV and a channel band starting 70 meV below $E_F$ (its edge smoothed over 10 meV), puts the crossing at 17.919 meV. The band edge is a round choice: in a silicon inversion layer at the field used below, the lowest subband lies nearer 20 meV below $E_F$. The crossing does not depend on this choice, but the separate times and the gate ratios given later do.

**Q:** Suppose the trapped spin flips many times before the electron leaves. Doesn't that open the second channel for emission?

**A:** No. Let each spin state emit at rate $\gamma$ and flip at rate $s$, and let $T_\uparrow$ and $T_\downarrow$ be the mean remaining times in the filled trap. Over a short time either emission or a flip may occur, which gives

$$(\gamma+s)T_\uparrow=1+sT_\downarrow,\qquad(\gamma+s)T_\downarrow=1+sT_\uparrow.$$

Subtracting the second from the first yields $(\gamma+2s)(T_\uparrow-T_\downarrow)=0$, so the times are equal. Either equation then gives $T=1/\gamma$. The flip changes which spin leaves, but at each moment there is one electron with one spin.

**Q:** Then the rule is that the trap is 18 meV above the Fermi level whenever the times are equal.

**A:** That depends on which charge state carries the free spin. Consider a trap that already holds one unpaired electron when you call it "empty", and a spin-paired couple when you call it "filled". If it holds spin up, it can accept spin down alone: capture has factor 1. From the pair, either electron may leave: emission has factor 2. For general degeneracies $g_0$ and $g_1$ of the empty and filled states, and equal vibrational sums, the weights are $g_0$ and $g_1e^{-(E_T-E_F)/kT}$, so

$$\frac{\tau_c}{\tau_e}=\frac{g_0}{g_1}\,e^{(E_T-E_F)/kT},\qquad (E_T-E_F)_{\tau_c=\tau_e}=kT\ln\frac{g_1}{g_0}.$$

The paired case has $g_0=2$, $g_1=1$ and an offset of $-17.9$ meV. Your original statement holds when $g_0=g_1$.

**Q:** Could I simply define the trap level as the energy where the times are equal?

**A:** You could. For your trap, define $E_T^*=E_T-kT\ln2$. Then $\tau_c/\tau_e=e^{(E_T^*-E_F)/kT}$, and equal times place $E_T^*$ at the Fermi level. But $E_T^*$ is a free-energy level, which includes the spin entropy and moves with temperature. Its distance from $E_T$ is 17.9 meV at 300 K and 23.9 meV at 400 K. The error comes from reading $E_T^*$ off the crossing and then comparing it, uncorrected, with an energy difference $E_T$ calculated for one spin state.

**Q:** What happens to my switching times if I move the bias so that $E_T$ itself is at $E_F$?

**A:** The ratio becomes $\tau_e/\tau_c=2$. In the numerical model, the equal times were set to 10 ms. Lowering the level by 17.9 meV, with the tunnelling barriers held fixed, changes the capture time to 7.0 ms and the emission time to 14.0 ms. The filled fraction is $14.02/(7.01+14.02)=0.667$. The factor 2 between the times is general under our assumptions; the separate values depend on the lattice and tunnelling model.

**Q:** How far is that on my gate-voltage axis? I have 1 nm of SiO2 on the channel, then 3 nm of a high-k film with relative permittivity 20, and the trap is 0.5 nm deep in the SiO2.

**A:** Convert the stack to an equivalent thickness of SiO2, whose relative permittivity is 3.9:

$$t_{\rm eq}=1.0+3.0\times\frac{3.9}{20}=1.585\ \text{nm}.$$

The channel also takes part of any voltage change, because its charge sits at a finite depth and its band edge moves relative to $E_F$. Represent this by an additional SiO2 thickness $t_{\rm ch}=0.4$ nm, a rough value for strong inversion. For a small change $\delta V_G$, with other fixed charges unchanged, the displacement changes by the same $\delta D$ in every layer. The total voltage is

$$\delta V_G=\frac{\delta D}{\epsilon_{\rm SiO_2}}\,(t_{\rm eq}+t_{\rm ch}).$$

The part that falls between the channel's Fermi-level reference and the trap at depth $x$ is $\delta D\,(x+t_{\rm ch})/\epsilon_{\rm SiO_2}$. Dividing the two gives the lever arm

$$\alpha=\frac{x+t_{\rm ch}}{t_{\rm eq}+t_{\rm ch}}=\frac{0.9}{1.985}=0.453.$$

A more positive gate lowers the energy of an electron in the oxide, so $d(E_T-E_F)/dV_G=-e\alpha$, with $e>0$. Starting from equal times, you must lower the level by $kT\ln2$ to align it, and therefore raise the gate voltage by

$$\Delta V_G=\frac{kT\ln2}{e\alpha}=\frac{17.92\ \text{mV}}{0.4534}=39.5\ \text{mV}.$$

**Q:** I don't know the depth of a real trap that well.

**A:** You can use the measured slope instead. From $\ln(\tau_c/\tau_e)=(E_T-E_F)/kT-\ln2$,

$$\frac{d\ln(\tau_c/\tau_e)}{dV_G}=-\frac{e\alpha}{kT}=-17.5\ \text{per volt},$$

so $\Delta V_G=\ln2/17.54=0.0395$ V. Neither the depth nor the lever arm has to be known separately, as long as the slope is constant over this interval. The spin factor is a constant in the logarithm and drops out of the slope, so a depth obtained from the slope is not changed by it. The channel term does matter for that depth. With the geometry held fixed, $\Delta V_G$ is 42.2 mV for $t_{\rm ch}=0.3$ nm, 37.4 mV for 0.5 nm, and 56.8 mV if the channel response is ignored.

**Q:** You have assumed one reservoir. My gate is a metal, and it is only a few nanometres away.

**A:** This is the assumption to watch. At a gate bias of 1 V, the gate Fermi level is 1 eV below that of the channel. Let $r$ be the emission rate into the gate divided by the emission rate into the channel. Capture from the gate is negligible here, since the trap is far above the gate Fermi level. Total emission grows by the factor $1+r$, so

$$\frac{\tau_c}{\tau_e}=\frac{1+r}{2}\,e^{(E_T-E_F)/kT},\qquad E_T-E_F=kT\,[\ln2-\ln(1+r)]$$

at equal times, with $r$ taken at the crossing itself.

**Q:** Surely $r$ is tiny. The way to the gate is much longer.

**A:** The longer barrier suppresses it, but the lattice helps it. With a relaxation energy of 1 eV, emission without thermal activation delivers the electron about 1 eV below $E_T$. The channel has no empty states there, so emission into it needs thermal help. The gate does have empty states down to about that energy.

For an estimate, take the tunnelling probability as $\exp(-2\int\kappa\,dz)$ with $\kappa=\sqrt{2m(\phi-E)}/\hbar$, where $\phi$ is the local barrier edge. I use barriers of 3.1 eV in SiO2 and 1.6 eV in the high-k film, measured from the channel Fermi level before the field tilts them, masses of 0.4 and 0.2 electron masses, and equal prefactors for both electrodes. The SiO2 field is 4 MV/cm and the bias 1 V; both are held fixed as the film is thinned. This implies a gate work function that rises by about 0.08 eV per nanometre removed. With the same gate metal and field the bias would fall to 0.92 V for 2 nm and 0.84 V for 1 nm, and the last two crossings below would be 16.6 meV and about $-100$ meV. The ratios $r$ below are evaluated at the ideal crossing, $E_T-E_F=17.9$ meV.

- For 3 nm of high-k, $r\approx2\times10^{-4}$, and the offset stays at 17.9 meV.
- For 2 nm, $r\approx0.06$, and the offset falls to 16.4 meV.
- For 1 nm, $r\approx26$, and the times are equal at about $-130$ meV.

**Q:** If I put $r=26$ into your formula, I get about $-67$ meV.

**A:** Because $r$ is not constant. Solving the formula backwards for the calculated crossing at $-128$ meV gives $\ln(1+r)=(17.92+128.05)/25.85=5.65$, or $r\approx280$ there. Lowering the trap level has made the gate path still more dominant. These are orders of magnitude, given the crude tunnelling model and the assumed relaxation energy. They show that for a sufficiently thin film the crossing no longer measures equilibrium with the channel, and that no spin correction can repair the reading.

**Q:** How close is this example to a real gate stack?

**A:** An SiO2 interlayer near 1 nm and a permittivity near 20 are roughly typical. The 3 nm high-k film is thicker than in advanced logic, where about 2 nm is a better rough figure. The field of 4 MV/cm is below the rough 10 MV/cm at which SiO2 breaks down. Relaxation energies of oxide traps vary widely, and 1 eV is a round choice. That choice matters for thin films, where the one-reservoir condition can fail. In this model, going from 3 to 2 nm costs 1.5 meV of the offset if the relaxation energy is 1 eV, but about 30 meV if it is 2 eV; the times are then equal at about $-12$ meV. The phonon energy matters as well: with 25 meV phonons instead of 50 meV, the latter crossing moves to about $-22$ meV. So does the bias: with 50 meV phonons and the gate metal and field of the 3 nm stack, the bias is 0.92 V and that crossing lies at about $-3$ meV. For a 2 nm film, exchange with the gate must therefore be checked before the spin offset is used. A large drain bias also violates the assumption of a single channel Fermi level, an effect not sized here.

**Q:** And the vibrational term you set aside?

**A:** It can be a visible correction. For one oscillator with quantum $\hbar\omega$, the geometric series gives $Z=1/(1-e^{-\hbar\omega/kT})$. Suppose that filling the trap softens one mode from 50 to 40 meV. Then

$$\frac{Z_1}{Z_0}=\frac{1-e^{-50/25.85}}{1-e^{-40/25.85}}=1.087,$$

which adds $25.85\times\ln1.087=2.2$ meV and moves the offset to 20.1 meV. This refers to $E_T$ with zero-point energies included. The softening also lowers the zero-point energy by $(50-40)/2=5$ meV, so a static energy difference calculated without it would lie 25.1 meV above $E_F$ at equal times. Contributions of independent modes add, and a stiffened mode contributes with the opposite sign. So 17.9 meV is the spin part of the offset. It is the whole offset if $Z_1=Z_0$.

**Q:** Could a magnetic field remove the spin part?

**A:** In principle. For a free-electron spin, a field $B$ moves the two filled states to $E_T\mp\mu_BB$, where $\mu_B$ is the Bohr magneton. Their weights add to $2\cosh(\mu_BB/kT)\,e^{-(E_T-E_F)/kT}$, so half filling requires

$$E_T-E_F=kT\ln\!\left[2\cosh\frac{\mu_BB}{kT}\right].$$

If $\mu_BB\gg kT$, the right side tends to $\mu_BB$. The lower spin state, at $E_T-\mu_BB$, is then at the Fermi level: one accessible state, no offset. At 1 T and 300 K you are at the other end. The splitting is 0.12 meV against $kT=25.9$ meV, and the crossing moves by about 65 neV.

**Q:** Is 18 meV even resolvable in a finite record?

**A:** The statistical error is small enough. If the waiting times are exponentially distributed, a mean over $N$ events has relative error $1/\sqrt N$. The errors of the two means are independent, so for large $N$ the logarithm of their ratio has error $\sqrt{2/N}$, and the inferred level has error $kT\sqrt{2/N}$. For 200 captures and 200 emissions this is 2.6 meV, about one seventh of the offset.

But the crossing alone cannot reveal the offset, because a spinless trap 18 meV lower would give the same ratio of times. You need to know, or assume, the degeneracies before you turn the times into an energy. For your trap, with a filled spin doublet, an empty state without free spin, unchanged vibrations and negligible exchange with the gate, equal times at 300 K mean that $E_T$ is 17.9 meV above $E_F$. The numerical output below lists the main values used here.

## Values computed for the example and the checks

```
Temperature: 300 K
Thermal energy kT: 25.852 meV
Spin weight, capture/emission: 2.000
Offset kT ln 2: 17.919 meV
Offset from golden-rule rates: 17.919 meV
Offset from occupation statistics: 17.919 meV
Offset if filled state is singlet: -17.919 meV
Filled fraction at equal times: 0.5000
Filled fraction at alignment: 0.6667
Chosen equal times: 10.0 ms
Capture time at alignment: 7.01 ms
Emission time at alignment: 14.02 ms
Emission/capture time at alignment: 2.000
SiO2 thickness: 1.0 nm
High-k thickness: 3.0 nm
Relative permittivities SiO2, high-k: 3.9, 20.0
Trap depth from channel: 0.5 nm
Equivalent oxide thickness: 1.585 nm
SiO2-equivalent channel thickness: 0.4 nm
Gate lever arm: 0.4534
Slope of ln(tau_c/tau_e): -17.54 per V
Gate shift, equal times to alignment: 39.52 mV
Gate shift for channel thickness 0.0 nm: 56.80 mV
Gate shift for channel thickness 0.3 nm: 42.22 mV
Gate shift for channel thickness 0.5 nm: 37.36 mV
SiO2 field: 4.0 MV/cm
High-k field: 0.78 MV/cm
Total channel sheet charge / e: 8.62e+12 cm^-2
Gate bias: 1.0 V
Barriers SiO2, high-k: 3.1, 1.6 eV
Tunnel masses SiO2, high-k: 0.4, 0.2 m_e
Channel band bottom below E_F: 70 meV
Channel onset broadening: 10 meV
Phonon energy: 50 meV
Relaxation energy: 1.0 eV
Gate/channel emission, 3 nm high-k: 1.70e-04
Offset with gate, 3 nm high-k: 17.915 meV
Gate/channel emission, 2 nm high-k: 5.83e-02
Offset with gate, 2 nm high-k: 16.425 meV
Gate/channel emission, 1 nm high-k: 2.58e+01
Offset with gate, 1 nm high-k: -128.054 meV
Softened phonon energy: 40 meV
Vibrational partition ratio Z1/Z0: 1.0867
Offset with softened mode: 20.07 meV
Spin splitting at 1 T: 0.1158 meV
Offset change at 1 T: 64.8 neV
Second-electron repulsion: 1.0 eV
Offset at 400 K: 23.89 meV
Switching events of each kind: 200
Counting error of inferred level: 2.57 meV
```
